# Steinhardt Invariants Q4 and Q6 from the Addition Theorem

## Problem

A simulation code must decide what kind of surroundings an atom has, whatever the orientation of the crystal grain in which it sits. Let the atom have \(N\) nearest neighbours in the directions of the unit vectors \(\mathbf n_1,\dots,\mathbf n_N\). Each neighbour receives the same weight, and the average spherical harmonic is

\[
q_{lm}=\frac1N\sum_{i=1}^{N}Y_{lm}(\mathbf n_i),\qquad m=-l,\dots,l .
\]

The Steinhardt invariant of degree \(l\) is the non-negative number

\[
Q_l=\left[\frac{4\pi}{2l+1}\sum_{m=-l}^{l}|q_{lm}|^2\right]^{1/2}.
\]

The \(Y_{lm}\) are the usual complex harmonics, orthonormal on the unit sphere, with

\[
Y_{l0}(\mathbf n)=\sqrt{\frac{2l+1}{4\pi}}\,P_l(\cos\theta),\qquad P_l(1)=1 .
\]

Only directions enter, so \(Q_l\) is dimensionless and does not depend on the lattice constant.

Find \(Q_4\) and \(Q_6\) for three perfect first-neighbour shells: the 12 neighbours in a face-centred cubic (fcc) crystal, the 6 neighbours in a simple cubic crystal, and 12 neighbours at the vertices of a regular icosahedron. Do it without evaluating any harmonic with \(m\neq0\).

## First estimate: how \(Q_l\) scales with \(N\)

Suppose that nothing is known about the shell except the number of neighbours. Treat the directions as independent and uniformly distributed over the sphere. For \(l\ge1\) the average of \(Y_{lm}\) over the sphere is zero, because \(Y_{lm}\) is orthogonal to the constant \(Y_{00}\). The average of \(|Y_{lm}|^2\) is \(1/(4\pi)\), because its integral is 1 and the sphere has area \(4\pi\).

In

\[
\langle|q_{lm}|^2\rangle=\frac1{N^2}\sum_{i,j}\langle Y_{lm}(\mathbf n_i)\,Y_{lm}^*(\mathbf n_j)\rangle
\]

the terms with \(i\ne j\) factorize into products of zero averages. The \(N\) terms with \(i=j\) remain, and

\[
\langle|q_{lm}|^2\rangle=\frac{1}{N^2}\,N\,\frac1{4\pi}=\frac{1}{4\pi N}.
\]

There are \(2l+1\) values of \(m\), so

\[
\langle Q_l^2\rangle=\frac{4\pi}{2l+1}\,(2l+1)\,\frac1{4\pi N}=\frac1N .
\]

The estimate is therefore \(Q_l\sim1/\sqrt N\), the same for every \(l\ge1\). For \(N=12\) this is 0.289. Sampling 20000 random shells of 12 directions gives mean values of \(Q_l^2\) of 0.0831 for \(l=4\) and 0.0833 for \(l=6\), with standard errors of 0.0003 and 0.0002, in agreement with \(1/12=0.0833\).

The estimate sets a scale, but it cannot tell an fcc shell from an icosahedral one, since both have 12 members. The difference lies in the terms \(i\neq j\), which a real shell does not average away.

## Exact solution

### The addition theorem

The sum over \(m\) in \(Q_l^2\) contains the combination

\[
K(\mathbf n,\mathbf n')=\sum_{m=-l}^{l}Y_{lm}(\mathbf n)\,Y_{lm}^*(\mathbf n').
\]

It can be found from its behaviour under rotations. Let \(R\) be a rotation. The harmonics of degree \(l\) span the space of eigenfunctions of the angular Laplacian with eigenvalue \(-l(l+1)\). The Laplacian commutes with rotations, so the rotated function \(Y_{lm}(R\mathbf n)\) lies in the same space and can be expanded there:

\[
Y_{lm}(R\mathbf n)=\sum_{k}U_{mk}\,Y_{lk}(\mathbf n).
\]

A rotation also preserves areas on the sphere, so the rotated functions are still orthonormal:

\[
\delta_{mm'}=\int Y_{lm}(R\mathbf n)\,Y_{lm'}^*(R\mathbf n)\,d\Omega
=\sum_k U_{mk}U_{m'k}^*=(UU^\dagger)_{mm'} .
\]

The matrix \(U\) is square, so \(UU^\dagger=1\) implies \(U^\dagger U=1\). Rotating both arguments of \(K\) then gives

\[
K(R\mathbf n,R\mathbf n')=\sum_{k,k'}\Big(\sum_m U_{mk}U_{mk'}^*\Big)Y_{lk}(\mathbf n)Y_{lk'}^*(\mathbf n')=K(\mathbf n,\mathbf n'),
\]

because the bracket is \((U^\dagger U)_{k'k}=\delta_{k'k}\).

Now choose \(R\) so that \(R\mathbf n'\) points along the \(z\) axis. A harmonic with \(m\neq0\) depends on azimuth as \(e^{im\phi}\). At the pole all azimuths describe the same point, so a continuous function of this form must vanish there. Only \(m=0\) survives, with the value \(\sqrt{(2l+1)/4\pi}\). The polar angle of \(R\mathbf n\) is the angle between \(\mathbf n\) and \(\mathbf n'\), whose cosine is \(\mathbf n\cdot\mathbf n'\). Hence

\[
K(\mathbf n,\mathbf n')=\sqrt{\frac{2l+1}{4\pi}}\,P_l(\mathbf n\cdot\mathbf n')\,\sqrt{\frac{2l+1}{4\pi}}
=\frac{2l+1}{4\pi}\,P_l(\mathbf n\cdot\mathbf n').
\]

This is the addition theorem.

### The pair formula

Insert the definition of \(q_{lm}\) into \(Q_l^2\) and carry out the sum over \(m\) first:

\[
Q_l^2=\frac{4\pi}{2l+1}\,\frac1{N^2}\sum_{i,j}\sum_mY_{lm}(\mathbf n_i)Y_{lm}^*(\mathbf n_j)
=\frac1{N^2}\sum_{i,j=1}^{N}P_l(\mathbf n_i\cdot\mathbf n_j).
\]

The factors \(4\pi/(2l+1)\) and \((2l+1)/4\pi\) cancel, which is the purpose of the prefactor in the definition. The formula holds for any set of directions.

Rotational invariance is now visible, because scalar products do not change when the whole shell is turned. The separate components do change. In one random rotation of the fcc shell, \(q_{40}\) goes from \(-0.123\) to \(-0.072\), while \(Q_4\) keeps its value.

The formula also gives an upper bound. The Cauchy–Schwarz inequality, applied to the sum over \(m\), gives \(|K(\mathbf n,\mathbf n')|^2\le K(\mathbf n,\mathbf n)K(\mathbf n',\mathbf n')\), which means \(|P_l|\le P_l(1)=1\) on \([-1,1]\). The average of \(N^2\) such terms cannot exceed 1, so \(0\le Q_l\le1\).

### The two polynomials

The harmonics \(Y_{l0}\) of different \(l\) are orthogonal, and \(P_l\) is a polynomial of degree \(l\). Thus \(P_l(x)\) is orthogonal on \([-1,1]\) to all lower powers of \(x\). This fixes it up to a factor, and \(P_l(1)=1\) fixes the factor. The required polynomials are

\[
P_4(x)=\frac{35x^4-30x^2+3}{8},\qquad
P_6(x)=\frac{231x^6-315x^4+105x^2-5}{16}.
\]

To confirm this, note that both are even, so their integrals against odd powers vanish, and for even powers it is enough to integrate from 0 to 1. For the numerator of \(P_4\), the integrals against \(1\) and \(x^2\) are

\[
7-10+3=0,\qquad 5-6+1=0 .
\]

For the numerator of \(P_6\), the integrals against \(1\), \(x^2\) and \(x^4\) are

\[
33-63+35-5=0,\qquad
\tfrac{77}{3}-45+21-\tfrac53=0,\qquad
21-35+15-1=0 .
\]

At \(x=1\) the numerators are 8 and 16, as required.

### One row is enough for these shells

Define the row sum seen from neighbour \(i\),

\[
S_l^{(i)}=\sum_{j=1}^{N}P_l(\mathbf n_i\cdot\mathbf n_j),\qquad
Q_l^2=\frac1{N^2}\sum_iS_l^{(i)} .
\]

Suppose that a symmetry operation of the shell carries neighbour \(i\) into neighbour \(k\). It only permutes the neighbours and it preserves scalar products, so \(S_l^{(i)}=S_l^{(k)}\). If every neighbour can be reached from every other in this way, all rows have the same sum \(S_l\), and

\[
Q_l^2=\frac{S_l}{N}.
\]

The three shells satisfy this condition. Changes of sign and permutations of the coordinates connect all neighbours in the two cubic shells. Changes of sign and cyclic permutations do so for the icosahedron in the coordinates used below.

### Face-centred cubic shell

The neighbours lie along \((\pm1,\pm1,0)\), \((\pm1,0,\pm1)\) and \((0,\pm1,\pm1)\), all of squared length 2. Take \((1,1,0)\) as the reference. Its scalar products with the first group are \(2,0,0,-2\). With each of the other two groups they are \(1,1,-1,-1\). Division by 2 gives the cosines

\[
1\ (\text{once}),\quad \tfrac12\ (4\times),\quad 0\ (2\times),\quad -\tfrac12\ (4\times),\quad -1\ (\text{once}).
\]

Since \(P_4\) and \(P_6\) are even, the signs do not matter. The values needed are

\[
P_4(0)=\frac38,\qquad P_4\!\left(\tfrac12\right)=\frac18\left(\frac{35}{16}-\frac{30}{4}+3\right)=\frac{35-120+48}{128}=-\frac{37}{128},
\]

\[
P_6(0)=-\frac5{16},\qquad P_6\!\left(\tfrac12\right)=\frac1{16}\left(\frac{231}{64}-\frac{315}{16}+\frac{105}{4}-5\right)=\frac{231-1260+1680-320}{1024}=\frac{331}{1024}.
\]

The row sums are

\[
S_4=2+8\left(-\frac{37}{128}\right)+2\cdot\frac38=\frac{32-37+12}{16}=\frac7{16},
\]

\[
S_6=2+8\cdot\frac{331}{1024}-2\cdot\frac5{16}=\frac{256+331-80}{128}=\frac{507}{128}.
\]

Dividing by \(N=12\) and taking the root gives

\[
Q_4=\sqrt{\frac{7}{192}}=0.191,\qquad Q_6=\sqrt{\frac{169}{512}}=0.575 .
\]

### Simple cubic shell

The neighbours lie along \(\pm x,\pm y,\pm z\). From any one of them the cosines are \(1\), \(0\) (4 times) and \(-1\). Therefore

\[
S_4=2+4\cdot\frac38=\frac72,\qquad S_6=2-4\cdot\frac5{16}=\frac34,
\]

and with \(N=6\)

\[
Q_4=\sqrt{\frac7{12}}=0.764,\qquad Q_6=\sqrt{\frac18}=0.354 .
\]

### Icosahedral shell

With the golden ratio \(\varphi=(1+\sqrt5)/2\), which obeys \(\varphi^2=\varphi+1\), the vertices are \((0,\pm1,\pm\varphi)\) and their cyclic permutations \((\pm1,\pm\varphi,0)\) and \((\pm\varphi,0,\pm1)\). Each has squared length \(1+\varphi^2\). Take \((0,1,\varphi)\) as the reference.

- Within its own group the scalar products are \(1+\varphi^2\), \(1-\varphi^2=-\varphi\), \(-1+\varphi^2=\varphi\) and \(-1-\varphi^2\).
- With \((\pm1,\pm\varphi,0)\) they are \(\varphi\) twice and \(-\varphi\) twice.
- With \((\pm\varphi,0,\pm1)\) they are again \(\varphi\) twice and \(-\varphi\) twice.

Apart from the vertex itself and its opposite, there are thus five products \(\varphi\) and five products \(-\varphi\). The corresponding cosine follows from \(1/\varphi=\varphi-1\), which gives \(\varphi+1/\varphi=2\varphi-1=\sqrt5\):

\[
\frac{\varphi}{1+\varphi^2}=\frac{1}{\varphi+1/\varphi}=\frac1{\sqrt5}.
\]

At \(x^2=1/5\) the polynomials are

\[
P_4=\frac18\left(\frac{35}{25}-6+3\right)=\frac18\left(-\frac85\right)=-\frac15,
\]

\[
P_6=\frac1{16}\left(\frac{231}{125}-\frac{315}{25}+21-5\right)=\frac1{16}\cdot\frac{231-1575+2000}{125}=\frac{41}{125}.
\]

The row sums are

\[
S_4=2-10\cdot\frac15=0,\qquad S_6=2+10\cdot\frac{41}{125}=\frac{132}{25},
\]

and with \(N=12\)

\[
Q_4=0,\qquad Q_6=\sqrt{\frac{11}{25}}=0.663 .
\]

The zero is exact. Since \(Q_4^2\) is a sum of squares, every one of the nine components \(q_{4m}\) vanishes separately, in any orientation of the icosahedron.

### Where the one-row formula fails

The hexagonal close-packed (hcp) shell shows why the equivalence of the neighbours has to be checked. With ideal axial ratio it has six neighbours in a plane, forming a regular hexagon, three above the plane and three below. The upper and lower triangles lie over the same lateral positions. In units of the neighbour distance, each out-of-plane neighbour has height \(\pm\sqrt{2/3}\) and lateral distance \(1/\sqrt3\) from the axis, in a direction 30° from the nearest hexagon corners.

Seen from an in-plane neighbour, the other in-plane neighbours have cosines \(\frac12\) and \(-\frac12\), twice each, and \(-1\). Each triangle contributes \(\frac1{\sqrt3}\cos30^\circ=\frac12\), \(\frac1{\sqrt3}\cos90^\circ=0\) and \(\frac1{\sqrt3}\cos150^\circ=-\frac12\). With the neighbour itself, the full list is \(1\), \(\frac12\) (4 times), \(0\) (twice), \(-\frac12\) (4 times), \(-1\). This is the fcc list. A code that used this single row would report \(Q_4=0.191\) and \(Q_6=0.575\), and would take hcp for fcc.

An out-of-plane neighbour sees something else. It has no opposite partner, and its cosines to the other triangle are

\[
\frac13-\frac23=-\frac13\ (\text{once}),\qquad
\frac13\left(-\frac12\right)-\frac23=-\frac56\ (\text{twice}).
\]

Its cosines to the two other members of its own triangle are \(\frac13\left(-\frac12\right)+\frac23=\frac12\). The hexagon corners lie at lateral angles of 30°, 90° and 150° from it, two at each, and give \(\frac12\), \(0\) and \(-\frac12\), twice each. With the neighbour itself, the full list is \(1\), \(\frac12\) (4 times), \(0\) (twice), \(-\frac12\) (twice), \(-\frac13\) (once) and \(-\frac56\) (twice). The new polynomial values are \(P_4(\frac13)=\frac1{81}=0.0123\), \(P_4(\frac56)=-0.1193\), \(P_6(\frac13)=\frac{47}{243}=0.1934\) and \(P_6(\frac56)=-0.4145\). The row sums are therefore

\[
S_4=1+6P_4\!\left(\tfrac12\right)+2P_4(0)+P_4\!\left(\tfrac13\right)+2P_4\!\left(\tfrac56\right)=-0.2106,
\]

\[
S_6=1+6P_6\!\left(\tfrac12\right)+2P_6(0)+P_6\!\left(\tfrac13\right)+2P_6\!\left(\tfrac56\right)=1.6789 .
\]
 The negative value shows that a single row need not be the square of anything; only the complete double sum is guaranteed to be non-negative. With six rows of each kind,

\[
Q_4^2=\frac{6(0.4375-0.2106)}{144}=0.00945,\qquad
Q_6^2=\frac{6(3.9609+1.6789)}{144}=0.2350,
\]

so the correct hcp values are \(Q_4=0.097\) and \(Q_6=0.485\), clearly different from those of fcc.

## Comparison of the estimate with the exact values

The estimate was \(Q_l^2\sim1/N\), and the exact result for equivalent neighbours is \(Q_l^2=S_l/N\). The row sum is therefore the factor by which the estimate of \(Q_l^2\) must be corrected:

| Shell | \(N\) | \(S_4\) | \(S_6\) | \(Q_4\) | \(Q_6\) |
|---|---|---|---|---|---|
| fcc | 12 | 0.44 | 3.96 | 0.191 | 0.575 |
| simple cubic | 6 | 3.50 | 0.75 | 0.764 | 0.354 |
| icosahedron | 12 | 0 | 5.28 | 0 | 0.663 |

The term \(j=i\) contributes 1 to \(S_l\), and this is all that the estimate contains. The rest measures how the other neighbours are placed relative to the zeros and signs of \(P_l\).

Part of the correction has a simple origin. In all three shells each neighbour has an opposite partner, and for even \(l\) the partner contributes \(P_l(-1)=1\). The shell consists of \(N/2\) axes rather than \(N\) independent directions. If these axes were random, the remaining terms would average to zero and the mean of \(S_l\) would be 2, not 1. The actual values lie on both sides of 2, and what separates them is the angles between different axes. In the icosahedron all these angles have the same squared cosine, \(1/5\). There \(P_4\) is negative and cancels the 2 completely, while \(P_6\) is positive and all ten terms add to it.

Two consequences matter for the use of these numbers in a code. First, a small \(Q_4\) is not in itself a sign of disorder: the perfect fcc value, 0.191, lies below the root-mean-square value 0.289 of 12 random directions, and the icosahedral value is zero. Among the 12-neighbour shells treated here, it is \(Q_6\) that stands well above the random level. Second, the values belong to a definite list of neighbours. If a distance cutoff admits atoms of the second shell or loses some of the first, both \(N\) and the set of cosines change, and the pair formula must be evaluated again for the new list.

The pair formula and the original definition are two routes to the same number, and the numerical check compares them for all four shells. The double sum needs a number of terms that grows as \(N^2\), whereas the sum over harmonics needs \((2l+1)N\) function values. For small ideal shells the pair formula gives exact fractions by hand; for long neighbour lists the definition has the more favourable scaling.

## What the check program prints

The listing of the program is left out; the values it computed are these.

```
addition theorem, largest error on 50 pairs: 3.7e-15
Legendre values (dimensionless):
  x=0: P4=3/8=0.375000, P6=-5/16=-0.312500
  x=1/2: P4=-37/128=-0.289062, P6=331/1024=0.323242
  x=1/sqrt5: P4=-1/5=-0.200000, P6=41/125=0.328000
  x=1/3: P4=1/81=0.012346, P6=47/243=0.193416
  x=5/6: P4=-1237/10368=-0.119309, P6=-103135/248832=-0.414476
cosines seen from one neighbour (value x count):
  fcc: 1.0000 x1, 0.5000 x4, 0.0000 x2, -0.5000 x4, -1.0000 x1
  sc: 1.0000 x1, 0.0000 x4, -1.0000 x1
  ico: 1.0000 x1, 0.4472 x5, -0.4472 x5, -1.0000 x1
  hcp in-plane: 1.0000 x1, 0.5000 x4, 0.0000 x2, -0.5000 x4, -1.0000 x1
  hcp out-of-plane: 1.0000 x1, 0.5000 x4, 0.0000 x2, -0.3333 x1, -0.5000 x2, -0.8333 x2
invariants: row sum, Q^2 exact, Q from pairs, Q^2 from harmonics
  fcc N=12 l=4: 7/16, 7/192, 0.19094, 0.036458
  fcc N=12 l=6: 507/128, 169/512, 0.57452, 0.330078
  sc N=6 l=4: 7/2, 7/12, 0.76376, 0.583333
  sc N=6 l=6: 3/4, 1/8, 0.35355, 0.125000
  ico N=12 l=4: 0, 0, 0.00000, 0.000000
  ico N=12 l=6: 132/25, 11/25, 0.66332, 0.440000
  hcp N=12 l=4: unequal, 49/5184, 0.09722, 0.009452
  hcp N=12 l=6: unequal, 29237/124416, 0.48476, 0.234994
hcp with the one-row shortcut (not valid there):
  l=4: in-plane row sum 0.437500 -> Q=0.19094
  l=4: out-of-plane row sum -0.210648, row sum/12 = -0.017554
  l=6: in-plane row sum 3.960938 -> Q=0.57452
  l=6: out-of-plane row sum 1.678916, row sum/12 = 0.139910
fcc q_40 before rotation: -0.12342, after: -0.07183
fcc Q4 after rotation: 0.19094
random shells, N=12, 20000 samples: 1/N = 0.08333, 1/sqrt(N) = 0.28868
  l=4: mean Q^2 = 0.08306, standard error 0.00027
  l=6: mean Q^2 = 0.08328, standard error 0.00022
all assertions hold
```
